\section*{Mean first-passage time through a reversible metastable oxide trap state, part 2}

A hole trap in the SiO$_2$ interlayer of a p-channel Si/SiO$_2$/HfO$_2$ gate stack at 125\,$^\circ$C charges in two steps. The neutral state 1 captures a hole at rate $a$ into the metastable state $2'$, which returns it at rate $b$ or relaxes to the stable charged state 2 at rate $c$ (all in s$^{-1}$). How does the mean first-passage time (MFPT) $\tau$ from 1 to 2 depend on the oxide field, and which process controls it? With trap level $E_T$, Fermi level $E_F$ and $\delta=E_T-E_F$,
\begin{equation}
\tau=\frac1a+\frac{1+K}{c},\qquad K=\frac ba=e^{(E_F-E_T)/kT}.
\label{recall}
\end{equation}
The mean number of visits to $2'$ is $1+b/c$.

The charge-transfer rates are
\begin{equation}
a=\Gamma\int dE\,[1-f(E)]\,L(E-E_T),
\label{capture}
\end{equation}
\begin{equation}
b=\Gamma\int dE\,f(E)\,L(E_T-E),
\label{emission}
\end{equation}
\begin{equation}
L(\Delta)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\left[-\frac{(\lambda+\Delta)^2}{4\lambda kT}\right],
\label{line}
\end{equation}
where $\Gamma$ measures the electronic coupling, $f$ is the Fermi function and $\lambda$ the reorganization energy.

The control of a process is the relative shortening of $\tau$ per relative increase of its rate: $C_{\rm ct}=c/(a+b+c)$ for charge transfer (both $a$ and $b$ scaled) and $C_{\rm str}=1-C_{\rm ct}$ for relaxation. At 2\,MV/cm, the start of the text said, doubling the rate of hole exchange shortens $\tau$ by about 5\%, and doubling $c$ by about 45\%.

If $E_T$ shifts while the hole gas and $c$ stay fixed,
\begin{equation}
kT\,\frac{\partial\ln\tau}{\partial E_T}
=-\left[C_{\rm ct}\,g+C_{\rm str}\frac{K}{1+K}\right],
\label{slope}
\end{equation}
where $g=\langle\lambda+E-E_T\rangle/2\lambda$, averaged with the integrand of $a$.

The probability of not yet having reached state 2 is
\begin{equation}
S(t)=\frac{r_+e^{-r_-t}-r_-e^{-r_+t}}{r_+-r_-},
\label{survival}
\end{equation}
with $r_++r_-=a+b+c$ and $r_+r_-=ac$. The ratio CV of standard deviation to mean of the passage time obeys
\begin{equation}
\mathrm{CV}^2=1-\frac{2ac}{(a+b+c)^2},
\label{cv}
\end{equation}
which lies between $1/2$ and 1. Simulated random trajectories tested these formulas.

\subsection{From oxide field to trap level}

Let $F>0$ be the magnitude of the SiO$_2$ field with the gate negative. Energies are electron energies measured from the edge of the lowest hole subband, so that hole states have $E<0$. Neglecting depletion charge, Gauss's law gives the hole density per area
\begin{equation}
p=\frac{\varepsilon_0\varepsilon_{\rm ox}F}{q}.
\end{equation}
A two-dimensional subband with mass $m_d$ has the constant density of states $D=m_d/\pi\hbar^2$, spin included. With $u=-E$,
\begin{equation}
p=D\int_0^\infty\frac{du}{1+e^{(u+E_F)/kT}}
=DkT\ln\left(1+e^{-E_F/kT}\right),
\end{equation}
and therefore
\begin{equation}
E_F=-kT\ln\left(e^{p/DkT}-1\right).
\label{fermi}
\end{equation}

The holes are confined by the silicon field. That field is $qp/\varepsilon_0\varepsilon_{\rm Si}$ at the interface and zero behind the hole layer. At each depth it is proportional to the hole charge lying deeper, so its average over the holes is half the interface value, $F_s=qp/2\varepsilon_0\varepsilon_{\rm Si}$. In a triangular well with this field, a hard wall at $z=0$ and mass $m_z$,
\begin{equation}
-\frac{\hbar^2}{2m_z}\psi''+qF_sz\,\psi=E_{\rm conf}\,\psi .
\end{equation}
With the length $\ell=(\hbar^2/2m_zqF_s)^{1/3}$ and $\xi=z/\ell-E_{\rm conf}/qF_s\ell$ this becomes $d^2\psi/d\xi^2=\xi\psi$. The decaying solution is the Airy function, whose first zero is at $\xi=-2.338$. The condition $\psi(z=0)=0$ gives
\begin{equation}
E_{\rm conf}=2.338\left(\frac{\hbar^2}{2m_z}\right)^{1/3}(qF_s)^{2/3}.
\end{equation}
The subband edge lies this far below the valence-band edge at the interface.

Towards the negative gate the electron energy rises by $qF$ per unit length. A trap at depth $x$ in the oxide, with level $E_0$ relative to the interface valence edge at zero field, thus has
\begin{equation}
E_T=E_0+qFx+E_{\rm conf}(F)
\label{trap}
\end{equation}
relative to the subband edge.

\subsection{The example at 6 MV/cm}

The parameters are round values chosen for illustration. The temperature is 398.15\,K, so $kT=0.03431$\,eV. The trap has $x=0.6$\,nm, $E_0=-0.65$\,eV, $\lambda=2.0$\,eV and $\Gamma=10^9$\,s$^{-1}$. The structural barrier is 0.80\,eV with an attempt rate of $10^{13}$\,s$^{-1}$:
\begin{equation}
c=10^{13}\,\mathrm{s}^{-1}\,e^{-0.80/0.03431}=747\,\mathrm{s}^{-1}.
\end{equation}
The interlayer is 1.0\,nm thick and the HfO$_2$ 3.0\,nm. The relative permittivities of SiO$_2$, Si and HfO$_2$ are 3.9, 11.7 and 20. The masses are $m_z=0.3\,m_0$ and $m_d=0.5\,m_0$, where $m_0$ is the electron mass.

At $F=6$\,MV/cm the hole density is $1.293\times10^{13}$\,cm$^{-2}$, and $D=2.089\times10^{14}$\,eV$^{-1}$cm$^{-2}$. This gives $p/DkT=1.80$, and \eqref{fermi} yields $E_F=-0.056$\,eV. The mean silicon field is $6\times3.9/(2\times11.7)=1.0$\,MV/cm, for which $E_{\rm conf}=0.253$\,eV. Then
\begin{align}
E_T&=-0.650+0.360+0.253=-0.037\ \mathrm{eV},\\
E_T-E_F&=0.019\ \mathrm{eV},\qquad K=e^{-0.0189/0.03431}=0.576 .
\end{align}
Numerical integration over the subband gives $a=50.9$ and $b=29.3$\,s$^{-1}$. The passage time is
\begin{equation}
\tau=\frac{1}{50.9\,\mathrm{s}^{-1}}+\frac{1.576}{747\,\mathrm{s}^{-1}}
=19.7\,\mathrm{ms}+2.1\,\mathrm{ms}=21.8\,\mathrm{ms}.
\end{equation}
Charge transfer has the control $19.7/21.8=0.90$. With $g=0.485$, \eqref{slope} gives $-(0.903\times0.485+0.097\times0.365)=-0.473$. A finite difference of $\tau$ gives the same value.

\subsection{The field sweep}

\begin{center}
\begin{tabular}{rrrrrr}
$F$ & $E_T-E_F$ & $a$ & $b$ & $\tau$ & $C_{\rm ct}$\\
(MV/cm) & (eV) & (s$^{-1}$) & (s$^{-1}$) & (s) & \\
2 & $-0.415$ & 0.040 & 7200 & 264 & 0.09\\
4 & $-0.188$ & 2.06 & 490 & 0.806 & 0.60\\
6 & $0.019$ & 50.9 & 29.3 & 0.0218 & 0.90\\
8 & $0.216$ & 803 & 1.48 & 0.00259 & 0.48\\
10 & $0.407$ & 8950 & 0.062 & 0.00145 & 0.08
\end{tabular}
\end{center}

The sum $a+b$ falls from 7200 to 80\,s$^{-1}$ and rises again to 8950\,s$^{-1}$, while $c$ stays at 747\,s$^{-1}$. The two processes have equal control at 3.7 and 7.9\,MV/cm.

At 2\,MV/cm, $1/a=24.8$\,s and $(1+K)/c=238.7$\,s. Doubling $\Gamma$ halves the first term and leaves 251\,s. Doubling $c$ halves the second and leaves 144\,s. These are the 5\% and 45\% quoted at the start. At 10\,MV/cm the terms are 0.11 and 1.34\,ms, and $\tau$ is close to the bias-independent $1/c$.

The local field dependence of $\tau$ weakens from $-1.51$ decades per MV/cm at 2\,MV/cm to $-0.63$ at 6 and $-0.04$ at 10\,MV/cm. These slopes include the change of the hole gas with field, which \eqref{slope} holds fixed. Charge transfer never has sole control at the fields listed: $C_{\rm ct}$ does not exceed about 0.9.

The two crossovers differ in their statistics. At 8\,MV/cm, $a$ and $c$ are nearly equal and returns are rare, so $\mathrm{CV}=0.71$, close to the minimum $1/\sqrt2$. At 4\,MV/cm control is also shared, yet $\mathrm{CV}=0.999$. The reason is that $(a+b+c)^2\ge(b+c)^2\ge4bc$, and so
\begin{equation}
1-\mathrm{CV}^2=\frac{2ac}{(a+b+c)^2}\le\frac{a}{2b}=\frac1{2K}.
\end{equation}
With $K=238$ the distribution is almost exponential whatever the value of $c$.

\subsection{Effects left out, and their size}

\emph{Nuclear motion.} The line shape treats the nuclei classically. Zero-point motion broadens the spread of the gap and eases the crossing. For a single vibration of 0.05\,eV, the golden-rule sum over vibrational levels at $E=E_T$ is 1.93 times the classical value. Applying this factor to both $a$ and $b$ at 6\,MV/cm lowers $\tau$ from 21.8 to 12.3\,ms.

\emph{Field dependence of relaxation.} If the charge moves by 0.02\,nm along the field on the way to the structural saddle point, a field of 10\,MV/cm shifts the barrier by 0.02\,eV and changes $c$ by a factor of 1.8 either way. There $\tau$ would become about 0.9 or 2.5\,ms in place of 1.45\,ms, so the plateau need not be flat.

\emph{Hole gas.} A depletion charge of $2\times10^{12}$\,cm$^{-2}$ at unchanged oxide field multiplies $\tau$ by 0.81 at 2\,MV/cm and by 0.88 at 6\,MV/cm. It strengthens the confinement, which raises $E_T$, and it leaves fewer holes, which raises $E_F$; the first effect prevails in the triangular well. The sign is not robust: in the self-consistent hole potential the same charge raises $E_T$ at 2\,MV/cm by only 0.012\,eV instead of 0.035\,eV, against 0.027\,eV for $E_F$, and $\tau$ is multiplied by about 1.6 at 2\,MV/cm and 1.1 at 6\,MV/cm. The second level of the triangular well would hold 9\% as many holes as the first at 2\,MV/cm and 0.3\% at 10\,MV/cm. Its effect on the rates is larger than its share of holes, because the line shape favours deeper states: with the same $\Gamma$ it multiplies $a$ and $b$ at 2\,MV/cm by 1.24 and 1.40. Including the lowest twenty levels changes $\tau$ by factors of 1.10 at 2\,MV/cm and 0.92 at 6\,MV/cm and moves the crossovers to about 3.9 and 7.9\,MV/cm. Other valence bands are not included. The sweep also keeps $\Gamma$ constant, although stronger confinement raises the hole amplitude at the interface. In the triangular well $|\psi'(0)|^2$ is proportional to the field. A $\Gamma$ that follows it, with its value at 6\,MV/cm unchanged, gives $\tau=313$\,s at 2\,MV/cm and crossovers at 3.23 and 7.75\,MV/cm. The triangular well is itself a rough approximation. The true hole potential is steepest at the interface, and a variational estimate with $\psi\propto z\,e^{-\beta z/2}$ puts the self-consistent level about 37\% higher. At 6\,MV/cm this raises $E_T$ by about $2.8kT$ and shortens $\tau$ by a factor of about three; the crossovers move down to about 3.1 and 6.9\,MV/cm. Without depletion charge the self-consistent potential levels off only about $0.6kT$ above this level at 2\,MV/cm and $1.8kT$ above it at 10\,MV/cm, so filling a single subband is then a poor approximation, and the small share of the second level quoted above holds for the triangular well only.

\emph{The gate.} Electrons from the gate can refill the trap in state $2'$, which adds a rate $b_g$ to $b$. Take tunnel decay constants of 6.87\,nm$^{-1}$ in SiO$_2$ and 3.40\,nm$^{-1}$ in HfO$_2$, from rough barriers and masses, and set the nuclear factor to its upper limit of one. The gate lies behind 0.4\,nm of SiO$_2$ and 3\,nm of HfO$_2$, the channel behind 0.6\,nm of SiO$_2$. Scaling $\Gamma$ accordingly,
\begin{equation}
b_g\approx10^9\,\mathrm{s}^{-1}\,e^{-2(6.87)(0.4-0.6)-2(3.40)(3.0)}
\approx22\,\mathrm{s}^{-1}.
\end{equation}
This lengthens $\tau$ at 6\,MV/cm by 2.6\%. With 2\,nm of HfO$_2$ the same estimate is larger by $e^{6.8}\approx900$, or about $2\times10^4$\,s$^{-1}$. This upper estimate exceeds $c$, so leaving the gate out is no longer safe. Whether it matters depends on the nuclear factor, which is small if the gate Fermi level lies well under $\lambda$ above the trap level. Even a factor of 0.01 leaves about 200\,s$^{-1}$, which lengthens $\tau$ at 6\,MV/cm by about a quarter.

\emph{A neutral bypass.} The defect might first rearrange while neutral and capture its hole afterwards. With attempt rate $\nu=10^{13}$\,s$^{-1}$ and barrier $B$, this path is no faster than $\nu e^{-B/kT}$. Its rate stays below $0.1/\tau$ if $B>kT\ln(10\nu\tau)$, which is about 1.30\,eV at 2\,MV/cm and 0.97\,eV at 6\,MV/cm. A lower barrier does not prove that the bypass matters, but it removes this guarantee.

\emph{Temperature.} At 298.15\,K and 6\,MV/cm the model gives $\tau=7.0$\,s and $C_{\rm ct}=0.33$. Cooling hands control to relaxation, because its barrier of 0.80\,eV exceeds the charge-transfer barrier, which is about $\lambda/4=0.50$\,eV near $\delta=0$. A limit identified at stress temperature need not hold at room temperature.

\subsection{The model beside real devices}

Hafnia stacks with a thin SiO$_2$-like interlayer are used in transistors. The 3\,nm of HfO$_2$ is a choice made for this example, and the gate estimate above shows that it can matter: with 2\,nm the gate could not be left out without a closer calculation. An SiO$_2$ field of 10\,MV/cm belongs to strongly accelerated stress and is close to the rough breakdown range of thin SiO$_2$. The HfO$_2$ field is then 1.95\,MV/cm, below its rough breakdown range of several MV/cm.

Real devices do not have a single set of trap parameters. In an amorphous oxide the levels, depths and barriers vary from defect to defect. A change of the structural barrier by 0.1\,eV changes $c$ by $e^{0.1/0.03431}\approx18$. At 10\,MV/cm a barrier raised by this amount would move $\tau$ from 1.45\,ms to about 25\,ms. The times in the table therefore describe one model defect. A device's threshold-voltage drift also needs the distribution of defects, the voltage step caused by each, and the rate of leaving state 2.

For a single defect measured at several constant biases, \eqref{slope} suggests how to read the capture times. Because the hole gas changes with field too, the level shift should be counted from $E_F$. In the example the slope for charge-transfer control then falls from 0.63 of the level shift per $kT$ at 2\,MV/cm to 0.41 at 10\,MV/cm. Within this model, and as long as the trap level lies much less than $\lambda$ above the hole states, a flat dependence on field points to relaxation with $K\ll1$. A slope of about half the level shift per $kT$ is less conclusive, because a mixture of the two relaxation regimes with $K$ near one gives the same value. Changing the temperature also changes $a$, $b$, $c$ and $K$ together. The slope alone therefore does not supply the control coefficients. Nor do the passage times at a single bias: by \eqref{survival} their distribution depends only on $a+b+c$ and $ac$. Exchanging unequal $a$ and $c$ leaves it unchanged but alters $C_{\rm ct}$. Separating the three rates needs further information, such as a model that links them at different biases. Further values are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
Trajectory test, a,b,c = 3,5,2 1/s: mean 1.664 s, formula 1.667 s
Trajectory test: CV^2 0.871, visits 3.500
Temperature 398.15 K, kT 0.03431 eV
Reorganization energy 2.00 eV, coupling 1.0e+09 1/s
Structural barrier 0.80 eV, attempt rate 1.0e+13 1/s
Trap depth 0.60 nm, zero-field level -0.65 eV from Si Ev
SiO2 1.0 nm, HfO2 3.0 nm
Permittivities SiO2, Si, HfO2: 3.9, 11.7, 20.0
Hole masses: confinement 0.3 m0, density 0.5 m0
Subband density of states 2.089e+14 1/(eV cm2)
Relaxation rate c 747.5 1/s, 1/c 1.338 ms
F(MV/cm) holes(1/cm2) Econf(eV) ET(eV) EF(eV) ET-EF(eV)
 2.0 4.311e+12 0.1217 -0.4083 0.0066 -0.4149
 4.0 8.621e+12 0.1932 -0.2168 -0.0290 -0.1877
 6.0 1.293e+13 0.2532 -0.0368 -0.0557 0.0189
 8.0 1.724e+13 0.3067 0.1367 -0.0793 0.2160
10.0 2.155e+13 0.3559 0.3059 -0.1015 0.4074
F(MV/cm) a(1/s) b(1/s) K MFPT(s) visits
 2.0 4.0350e-02 7.2007e+03 1.785e+05 2.6352e+02 10.633
 4.0 2.0581e+00 4.8974e+02 2.380e+02 8.0557e-01 1.655
 6.0 5.0852e+01 2.9275e+01 5.757e-01 2.1773e-02 1.039
 8.0 8.0317e+02 1.4797e+00 1.842e-03 2.5853e-03 1.002
10.0 8.9522e+03 6.2418e-02 6.972e-06 1.4495e-03 1.000
F(MV/cm) C_ct C_str CV dlog10(MFPT)/dF(decades per MV/cm)
 2.0 0.094 0.906 1.000 -1.508
 4.0 0.603 0.397 0.999 -0.992
 6.0 0.903 0.097 0.943 -0.625
 8.0 0.482 0.518 0.708 -0.270
10.0 0.077 0.923 0.926 -0.038
Equal control at 3.69 and 7.94 MV/cm
2 MV/cm: 1/a 24.78 s, (1+K)/c 238.74 s, K/c 238.74 s
2 MV/cm: 1/a+1/c (returns omitted) 24.78 s
6 MV/cm: 1/a 19.66 ms, (1+K)/c 2.11 ms
6 MV/cm: g 0.485, kT dln(MFPT)/dET -0.473
10 MV/cm: 1/a 0.112 ms, (1+K)/c 1.338 ms
Effects left out of the model:
Depletion 2e+12 1/cm2, 2 MV/cm: MFPT factor 0.807
Depletion 2e+12 1/cm2, 6 MV/cm: MFPT factor 0.879
Second/first subband holes, 2 MV/cm: 0.0937
Second/first subband holes, 10 MV/cm: 0.0027
Quantum nuclei, 0.05 eV phonon: zero-gap rate factor 1.93
MFPT at 6 MV/cm with that factor on a and b: 12.29 ms (model 21.77 ms)
Tunnel decay SiO2 6.87, HfO2 3.40 1/nm
Gate refill, activationless estimate 21.8 1/s: MFPT at 6 MV/cm +2.6 %
Barrier shift, 0.02 nm charge motion, 10 MV/cm: 0.020 eV, factor 1.79 in c
Neutral bypass under 10 % at 2 MV/cm: barrier above 1.297 eV
Neutral bypass under 10 % at 6 MV/cm: barrier above 0.975 eV
298.15 K, 6 MV/cm: MFPT 7.021 s, C_ct 0.329
HfO2 field at 10 MV/cm in SiO2: 1.95 MV/cm
\end{verbatim}
